# The solubility minimum of alumina in molten sodium sulfate

## Problem

An alloy at high temperature is protected by a scale of alumina, Al₂O₃, and a film of molten sodium sulfate lies on the scale. The melt dissolves some alumina in two forms: a basic solute, the aluminate ion AlO₂⁻, and an acidic solute, the ion Al³⁺. Let $a$ be the activity of Na₂O in the melt, and define the melt basicity by its usual logarithmic measure

$$b=-\log_{10}a .$$

With this sign a larger $b$ means a more acidic melt.

Let $C_b$ and $C_a$ be the concentrations of aluminate and of Al³⁺, each counted as moles of aluminium per mole of Na₂SO₄, and let $S=C_b+C_a$ be the total solubility. Find the ratio $C_b/C_a$ at the basicity where $S$ is smallest, and find the position and depth of that minimum.

The assumptions are these.

- The melt is saturated with pure alumina, whose activity is 1, at a fixed temperature.
- The value of $a$ is imposed from outside.
- Both solutes are dilute and ideal in Henry's sense: their activity coefficients are constant.
- The activity of sodium ions is constant, so the activity of oxide ions is proportional to $a$.

For numbers, take 1200 K and a melt which at $b=15$ holds 10 ppm of aluminate and 1 ppm of Al³⁺. Here ppm means moles of aluminium per million moles of Na₂SO₄. These are round model parameters, not measured solubilities.

## The two solubility laws

The reactions must balance in aluminium, oxygen and charge:

$$\mathrm{Al_2O_3+O^{2-}\rightleftharpoons 2\,AlO_2^-},\qquad
\mathrm{Al_2O_3\rightleftharpoons 2\,Al^{3+}+3\,O^{2-}} .$$

Each aluminate ion therefore consumes $1/2$ of an oxide ion, and each Al³⁺ ion releases $3/2$.

At equilibrium the Gibbs energy does not change when a reaction advances slightly. For the first reaction this means

$$2\mu_{\mathrm{AlO_2^-}}=\mu_{\mathrm{Al_2O_3}}+\mu_{\mathrm{O^{2-}}} .$$

The chemical potential of a dilute ideal solute is a constant plus $RT\ln C$, that of the oxide ion is a constant plus $RT\ln a$, and that of pure alumina is constant. Hence $2\ln C_b=\ln a+\text{const}$. The second reaction gives $2\ln C_a+3\ln a=\text{const}$ in the same way. Dividing by 2 and taking exponentials,

$$C_b=B\,a^{1/2},\qquad C_a=A\,a^{-3/2},$$

where $A$ and $B$ depend on temperature but not on $a$. A basic melt (large $a$) dissolves alumina mainly as aluminate, and an acidic melt (small $a$) mainly as Al³⁺. The total grows without limit in both directions within this model, so there is a minimum between them.

## First estimate by scaling

On a logarithmic plot the two laws are straight lines. Far from their crossing the larger term dominates $S$, and it falls as the crossing is approached from either side. The minimum should therefore lie near the crossing, where

$$C_b\approx C_a .$$

Setting $Ba^{1/2}=Aa^{-3/2}$ gives $a_\times^2=A/B$. The reference data at $a_r=10^{-15}$ give $A/B=a_r^2\,C_{a,r}/C_{b,r}$, so

$$b_\times=15-\tfrac12\log_{10}\frac{1}{10}=15.5 .$$

The height follows from a combination that does not depend on $a$:

$$K=C_aC_b^3=AB^3\,a^{-3/2+3/2}=AB^3 .$$

For the example $K=1\times10^3=1000\ \mathrm{ppm^4}$. At the crossing both concentrations equal $K^{1/4}=5.62$ ppm, and the estimated minimum solubility is $2K^{1/4}=11.25$ ppm.

The slopes enter the position and height of the crossing. The guess that the minimum lies there, however, uses only the fact that one line rises and the other falls, and ignores how steep they are.

## Exact solution

Differentiate with respect to $\ln a$. A power $a^n$ obeys $d(a^n)/d\ln a=n\,a^n$, so

$$\frac{dS}{d\ln a}=\frac12C_b-\frac32C_a .$$

At the minimum this vanishes, and multiplying by 2 gives

$$\boxed{C_b=3\,C_a}$$

Three quarters of the dissolved aluminium is then aluminate. The factor 3 is the ratio of the two slopes, $3/2$ to $1/2$. The acidic solute responds three times as strongly to a relative change of $a$, so one third as much of it suffices to balance the response of the basic solute.

A second differentiation gives

$$\frac{d^2S}{d(\ln a)^2}=\frac14C_b+\frac94C_a>0 .$$

The curve is convex in $\ln a$ everywhere, so the stationary point is the unique minimum.

**Position.** Inserting the two laws into $C_b=3C_a$ gives $Ba_m^{1/2}=3Aa_m^{-3/2}$, or $a_m^2=3A/B$. For the example,

$$b_m=15-\tfrac12\log_{10}\frac{3\times1}{10}=15.261 .$$

**Depth.** With $C_b=3C_a$ the invariant becomes $K=C_a(3C_a)^3=27C_a^4$. Therefore

$$C_a=\left(\frac K{27}\right)^{1/4},\qquad S_{\min}=4C_a=4\left(\frac K{27}\right)^{1/4}.$$

With $K=1000\ \mathrm{ppm^4}$ this gives $C_a=2.467$ ppm, $C_b=7.401$ ppm and $S_{\min}=9.868$ ppm.

The same result follows without calculus. Write $S$ as the sum of four positive terms, $C_a$ and three copies of $C_b/3$. Their arithmetic mean is at least their geometric mean:

$$\frac S4\ge\left[C_a\left(\frac{C_b}3\right)^3\right]^{1/4}=\left(\frac K{27}\right)^{1/4}.$$

Equality requires all four terms to be equal, which again means $C_b=3C_a$.

### What the condition means chemically

Dissolving alumina to saturation consumes $C_b/2$ oxide ions through the aluminate and releases $3C_a/2$ through Al³⁺. The net consumption is

$$g=\frac12C_b-\frac32C_a=\frac{dS}{d\ln a}.$$

At the minimum $g=0$. The solutes then form in the proportion 3 to 1, and the overall reaction is

$$\mathrm{2\,Al_2O_3\rightleftharpoons 3\,AlO_2^-+Al^{3+}} .$$

It takes no oxide from the melt and gives none back. On the basic side $g>0$ and dissolution consumes oxide; on the acidic side it releases oxide.

This matters when the basicity is not imposed from outside. Consider a closed melt buffered by pyrosulfate,

$$\mathrm{S_2O_7^{2-}+O^{2-}\rightleftharpoons 2\,SO_4^{2-}} ,$$

and neglect its free oxide ions beside the pyrosulfate. Sulfate is in large excess, so the pyrosulfate content $P$ is proportional to $1/a$, that is, to $10^{b}$. Oxide consumed by alumina must come from sulfate, which leaves pyrosulfate behind. If the melt starts at $b_0$ without alumina, its final basicity satisfies

$$P(b)-P(b_0)-g(b)=0 .$$

The left side increases with $b$, because $P$ increases and $g$ decreases. For a start on the basic side, $b_0<b_m$, it equals $-g(b_0)<0$ at $b_0$ and $P(b_m)-P(b_0)>0$ at $b_m$. The root lies between them. On the acidic side both signs are reversed, and the root again lies between $b_0$ and $b_m$. Dissolution thus moves the basicity towards the minimum, and leaves it unchanged if it starts there.

To size the shift, assume $P=10\,000$ ppm at $b_m$. Solving the equation numerically by root bracketing gives $+0.012$ from $b_0=14$ and $-0.0004$ from $b_0=16$. With this much pyrosulfate, treating $b$ as imposed is a good approximation over that range. The amount is an assumption, and the buffer weakens quickly: with 1000 ppm at $b_m$ the shift from $b_0=14$ is $+0.10$, and with the amount assumed here the shift from $b_0=12$ is $+1.0$.

## Comparison of the estimate with the exact result

| Quantity | Scaling | Exact |
|---|---|---|
| $C_b/C_a$ | 1 | 3 |
| Basicity | 15.500 | 15.261 |
| Total, ppm | 11.25 | 9.87 |

The estimate places the minimum too far to the acidic side by

$$b_\times-b_m=\tfrac12\log_{10}3=0.239,$$

and overestimates the minimum solubility by the factor

$$\frac{2K^{1/4}}{4(K/27)^{1/4}}=\frac{27^{1/4}}2=1.14 .$$

Both numbers are independent of $A$ and $B$. The estimate is thus good to 14 % for the total but wrong by a factor of 3 for the ratio.

The reason is that the total is flat near its minimum while the ratio is not. Let $d=\ln(a/a_m)$. Since $C_b$ and $C_a$ make up $3/4$ and $1/4$ of $S_{\min}$,

$$\frac S{S_{\min}}=\frac{3e^{d/2}+e^{-3d/2}}4 .$$

Expanding the exponentials to third order, the linear terms $3d/2$ and $-3d/2$ cancel. The quadratic terms add to $3d^2/8+9d^2/8=3d^2/2$, and the cubic terms to $3d^3/48-27d^3/48=-d^3/2$. Hence

$$\frac S{S_{\min}}=1+\frac38d^2-\frac18d^3+\dots,\qquad \frac{C_b}{C_a}=3e^{2d}.$$

Raising the basicity number by 0.1 means $d=-0.1\ln10$. The total then rises by 2.16 %; the quadratic term alone gives 1.99 %, and the cubic term brings this to 2.14 %. Over the same step the ratio falls from 3 to 1.89. A measured total near the minimum therefore says little about the ratio, which is fixed by the distance of the basicity from $b_m$.

## When the ratio is not three

The result belongs to two particular solutes with constant activity coefficients. The following estimates use assumed inputs to show its sensitivity; they are not properties of the real melt. In each, the new minimum was located numerically. Where a second species is introduced, it replaces part of the original solute, so that the total at the old minimum is unchanged; adding it on top instead changes the ratios below by about 0.02.

**Another acidic species.** Suppose a share $f$ of the acidic aluminium is present as undissociated Al₂(SO₄)₃. One such unit forms with the release of three oxide ions, so its concentration varies as $a^{-3}$. With $C_a$ now the total acidic aluminium, the condition is

$$\frac12C_b=\frac32(1-f)C_a+3fC_a=\frac32(1+f)C_a,$$

so $C_b/C_a=3(1+f)$. A share of 10 % at the old minimum becomes 9.45 % at the new one, and the ratio is 3.28.

**Another basic species.** Suppose a share $f$ of the basic aluminium is AlO₃³⁻. Each such ion consumes $3/2$ oxide ions, so its concentration varies as $a^{3/2}$. Then

$$\left[\frac12(1-f)+\frac32f\right]C_b=\frac{1+2f}2C_b=\frac32C_a,$$

and $C_b/C_a=3/(1+2f)$. A share of 10 % at the old minimum becomes 9.29 %, and the ratio is 2.53. Of the effects sized here, this one moves the ratio at the minimum furthest.

**A varying activity coefficient.** Let the coefficient of Al³⁺ be $\gamma=e^{wX}$, where $X$ is the moles of pyrosulfate per mole of Na₂SO₄. Mass action now fixes $\gamma C_a\propto a^{-3/2}$. Because $X\propto1/a$, $d\ln\gamma/d\ln a=-wX$, and the slope of $\ln C_a$ becomes $-3/2+wX$. The ratio at the minimum is $3-2wX$. For $w=3$ and the 10 000 ppm of pyrosulfate assumed above, it is 2.94. This counts only the effect of $\gamma$. The pyrosulfate also adds to the amount of solvent. In an ideal ionic melt both solubilities per mole of Na₂SO₄ then carry a factor $1+X$, which raises the ratio by about $8X$, to 3.08 for $w=0$ and 3.02 for $w=3$. The form $3-2wX$ is recovered when concentrations are counted per mole of total salt, sulfate plus pyrosulfate.

**Temperature.** At fixed $a$, a solute with dissolution enthalpy $h$ per aluminium atom grows between $T$ and $T'$ by the factor $\exp[(h/k)(1/T-1/T')]$, with $k$ the Boltzmann constant. Assume 1 eV for aluminate, 2 eV for Al³⁺, and a rise of 10 K. The powers of $a$ are unchanged, so the ratio at the new minimum is still 3, with $b_m=15.244$ and $S_{\min}=10.90$ ppm. A melt held at the old basicity, however, now has a ratio of 2.77.

At the minimum, the dissolved alumina itself gives no reason to doubt the assumption of constant sodium activity. The positive charge of the Al³⁺, $3\times2.467=7.401$ ppm, equals the negative charge of the 7.401 ppm of aluminate, so the two solutes balance each other's charge. The sodium activity stays nearly constant because the solutes are dilute: Al³⁺ lowers the fraction of Na⁺ among the cations by about $C_a/2$, which is 1.2 ppm at the minimum and 16 ppm at $b=16$.

## The model beside a real scale

A temperature near 1200 K and a sulfate deposit of about 1 mg/cm² are roughly representative of hot corrosion of alumina-forming turbine alloys and of laboratory tests on them. The solubilities are round values meant to give the ppm level. With molar masses of 142.04 g/mol for Na₂SO₄ and 101.96 g/mol for Al₂O₃, and a rough alumina density of 3.95 g/cm³, saturating this deposit at the minimum removes an average thickness

$$\frac{10^{-3}}{142.04}\times\frac{9.868\times10^{-6}}2\times\frac{101.96}{3.95}\ \mathrm{cm}=0.0090\ \mathrm{nm}.$$

The factor $1/2$ appears because each Al₂O₃ supplies two aluminium atoms. At $b=12$, far to the basic side of the minimum, the model gives 316 ppm and 0.29 nm if this basicity is held from outside (the closed melt above would move to $b=13.0$ and dissolve about 100 ppm). Even that is only about one atomic layer, so between this basicity and the minimum a single saturation of a uniform film cannot consume a scale of micrometre thickness in this model, which would take about $10^6$ ppm. At still lower $b$ the solubility continues to grow, by a factor of $\sqrt{10}$ per unit of $b$. A real deposit need not have one uniform, imposed basicity. If $b$ varies across the film, the saturation solubility varies too: between $b=12$ and the minimum it changes by a factor of about 32. If the solubility is higher at the scale than farther out in the film, and this difference is maintained, alumina can dissolve at the scale and precipitate farther out. The loss is then no longer limited to one saturation. The ratio 3 would hold only at the place in the film where the local basicity equals $b_m$.
